# Adsorbate pair interactions on a square lattice from three ordered structures: verification in Python

```python
# Result under test: for adatoms on a square lattice with site energy e0 and
# pair energies V1 (distance a) and V2 (distance sqrt(2) a), the adsorption
# energies per adatom of the 1x1, c(2x2) and p(2x2) structures give
#   e0 = E_p22,  V2 = (E_c22 - E_p22)/2,  V1 = (E_11 - E_c22)/2.
# Negative adsorption energy means bound; positive V means repulsion.
# Also tested: what these fitted values absorb from longer-range pairs and
# from a right-angle three-body (trio) energy. Energies in eV, lengths in nm.
from itertools import combinations
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def extract(e_full, e_c22, e_p22):
    return e_p22, (e_full - e_c22) / 2, (e_c22 - e_p22) / 2


def lattice_vectors(radius):
    m, n = np.mgrid[-radius:radius + 1, -radius:radius + 1]
    r2 = m**2 + n**2
    keep = (r2 > 0) & (r2 <= radius**2)
    return m[keep], n[keep], r2[keep]


def explicit_energy(occ, site, pair, radius, trio=0.0):
    """Energy per adatom from a direct sum over a periodic occupation array."""
    total = site * occ.sum()
    for m, n, r2 in zip(*lattice_vectors(radius)):
        shifted = np.roll(occ, (int(m), int(n)), axis=(0, 1))
        total += 0.5 * pair(r2) * np.sum(occ * shifted)
    for sx in (-1, 1):
        for sy in (-1, 1):
            total += trio * np.sum(occ * np.roll(occ, sx, axis=0)
                                   * np.roll(occ, sy, axis=1))
    return total / occ.sum()


def parity_shifts(pair, radius):
    """Shifts of fitted e0, V1, V2 caused by pairs beyond second neighbours."""
    m, n, r2 = lattice_vectors(radius)
    w = pair(r2)
    even_even = (m % 2 == 0) & (n % 2 == 0)
    odd_sum = ((m + n) % 2 == 1) & (r2 > 1)
    odd_odd = (m % 2 == 1) & (n % 2 == 1) & (r2 > 2)
    return np.array([w[even_even].sum() / 2, w[odd_sum].sum() / 4,
                     w[odd_odd].sum() / 4])


# Structures on a periodic 12 x 12 lattice
i, j = np.indices((12, 12))
full = np.ones((12, 12), dtype=int)
c22 = ((i + j) % 2 == 0).astype(int)
p22 = ((i % 2 == 0) & (j % 2 == 0)).astype(int)
p21 = (i % 2 == 0).astype(int)
structures = (full, c22, p22)

# Neighbour counts by direct enumeration, and uniqueness of the solution
counts = np.array([[explicit_energy(s, 0.0, lambda r2, k=k: float(r2 == k), 2)
                    for k in (1, 2)] for s in structures])
design = np.column_stack([np.ones(3), counts])
determinant = np.linalg.det(design)
assert abs(determinant) > 1e-6

# Recovery of random hidden parameters when only V1 and V2 act
for _ in range(5):
    hidden = rng.normal(size=3)
    short = np.array([0.0, hidden[1], hidden[2], 0.0, 0.0])
    energies = [explicit_energy(s, hidden[0], lambda r2: short[r2], 2)
                for s in structures]
    assert np.allclose(extract(*energies), hidden, atol=1e-11)

# Random pair energies out to five spacings, with and without a trio energy
for trial_trio in (0.0, 0.37):
    shells = rng.normal(size=26)
    energies = [explicit_energy(s, -1.0, lambda r2: shells[r2], 5, trial_trio)
                for s in structures]
    fitted = np.array(extract(*energies))
    expected = np.array([-1.0, shells[1], shells[2]])
    expected += parity_shifts(lambda r2: shells[r2], 5)
    expected[1] += 2 * trial_trio
    assert np.allclose(fitted, expected, atol=1e-10)
    rows = explicit_energy(p21, -1.0, lambda r2: shells[r2], 5, trial_trio)
    assert abs(fitted[0] + fitted[1] - rows - 2 * trial_trio) < 1e-10

# A third-neighbour energy alone changes only e0, by twice its value
third = np.array([0.0, 0.0, 0.0, 0.0, 0.23])
energies = [explicit_energy(s, 0.0, lambda r2: third[r2], 2) for s in structures]
assert np.allclose(extract(*energies), [0.46, 0.0, 0.0], atol=1e-11)

# Worked example: round model inputs
spacing = 0.275
inputs = np.array([-0.50, -1.10, -1.30])
e0, v1, v2 = extract(*inputs)
assert np.allclose(np.linalg.solve(design, inputs), [e0, v1, v2], atol=1e-11)
example_shells = np.array([0.0, v1, v2, 0.0, 0.0])
rows_energy = explicit_energy(p21, e0, lambda r2: example_shells[r2], 2)
assert abs(rows_energy - e0 - v1) < 1e-11
second_half = (inputs[0] - 0.5 * inputs[1]) / 0.5
assert abs(second_half - (e0 + 4 * v1 + 2 * v2)) < 1e-11

# Every half-filled 4 x 4 periodic cell
sites = np.array([(x, y) for x in range(4) for y in range(4)])
difference = np.abs(sites[:, None] - sites[None, :])
difference = np.minimum(difference, 4 - difference)
distance2 = (difference**2).sum(axis=2)
coupling = v1 * (distance2 == 1) + v2 * (distance2 == 2)
chosen = np.array(list(combinations(range(16), 8)))
occupation = np.zeros((len(chosen), 16))
occupation[np.arange(len(chosen))[:, None], chosen] = 1
cell_energy = e0 + 0.5 * np.sum((occupation @ coupling) * occupation, axis=1) / 8
lowest = cell_energy.min()
ground_states = int(np.sum(cell_energy < lowest + 1e-9))
next_level = cell_energy[cell_energy > lowest + 1e-9].min()
checkerboard = (sites.sum(axis=1) % 2 == 0).astype(float)
winners = occupation[cell_energy < lowest + 1e-9]
assert all(np.array_equal(w, checkerboard) or np.array_equal(w, 1 - checkerboard)
           for w in winners)
assert abs(lowest - inputs[1]) < 1e-10

# Input errors: independent errors and a common reference error
input_error = 0.02
noise = rng.normal(scale=input_error, size=(3, 200000))
noisy = np.array(extract(*(inputs[:, None] + noise)))
sampled_error = noisy.std(axis=1)
formula_error = input_error * np.array([1, 1 / np.sqrt(2), 1 / np.sqrt(2)])
assert np.allclose(sampled_error, formula_error, rtol=0.01)
common = np.array(extract(*(inputs + 0.1))) - np.array([e0, v1, v2])
assert np.allclose(common, [0.1, 0, 0], atol=1e-12)

# Long-range estimate: fixed charges above a perfect conductor
charge, height = 0.5, 0.05
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
strength = coulomb * charge**2


def image_pair(r2):
    r = spacing * np.sqrt(r2)
    return strength * (1 / r - 1 / np.sqrt(r**2 + 4 * height**2))


def outer_integral(radius):
    """Continuum sum over one adatom per site beyond radius (in spacings)."""
    r = radius * spacing
    return 2 * np.pi * strength * (np.hypot(r, 2 * height) - r) / spacing**2


def long_range_shifts(radius):
    weights = np.array([1 / 8, 1 / 8, 1 / 16])
    return parity_shifts(image_pair, radius) + weights * outer_integral(radius)


def residual_in_cell(step, radius=200):
    """Energy per adatom from periodic copies at multiples of step spacings."""
    r2 = lattice_vectors(radius)[2]
    return (image_pair(step**2 * r2).sum() / 2
            + outer_integral(step * radius) / (2 * step**2))


tail_small, tail = long_range_shifts(200), long_range_shifts(400)
tail_change = np.max(np.abs(tail - tail_small))
assert tail_change < 1e-5
residual2, residual3 = residual_in_cell(2), residual_in_cell(3)
assert abs(residual2 - tail[0]) < 1e-5

# Trio estimate, obtained from explicit structure energies
trio = 0.02
trio_energies = [explicit_energy(s, 0.0, lambda r2: 0.0, 1, trio)
                 for s in structures]
trio_shift = extract(*trio_energies)[1]
assert abs(trio_shift - 2 * trio) < 1e-12

# Vibrational estimate: three modes stiffen between c(2x2) and 1x1
quantum, stiffening, temperature = 0.050, 0.10, 500.0
thermal = const.k * temperature / const.e


def mode_free_energy(energy):
    return energy / 2 + thermal * np.log1p(-np.exp(-energy / thermal))


levels = quantum * (np.arange(400) + 0.5)
assert abs(mode_free_energy(quantum)
           + thermal * np.log(np.exp(-levels / thermal).sum())) < 1e-12
stiff = quantum * (1 + stiffening)
vib_zero = 3 * (stiff - quantum) / 2 / 2
vib_hot = 3 * (mode_free_energy(stiff) - mode_free_energy(quantum)) / 2

to_kj = const.e * const.N_A / 1000
print(f"Lattice spacing a: {spacing:.3f} nm")
for name, value, row in zip(("1x1", "c(2x2)", "p(2x2)"), inputs, counts):
    print(f"Input E {name}: {value:.2f} eV per adatom")
    print(f"  pairs per adatom, first and second: {row[0]:.0f}, {row[1]:.0f}")
print(f"Magnitude of determinant: {abs(determinant):.1f}")
for name, value in (("e0", e0), ("V1", v1), ("V2", v2)):
    print(f"Extracted {name}: {value:.3f} eV = {value * to_kj:.1f} kJ/mol")
print(f"Predicted E p(2x1): {rows_energy:.3f} eV per adatom")
print(f"Half-filled 4x4 cells searched: {len(chosen)}")
print(f"Lowest energy: {lowest:.3f} eV per adatom")
print(f"Number of lowest arrangements (both c(2x2)): {ground_states}")
print(f"Next energy level: {next_level:.4f} eV per adatom")
print(f"Mean energy of atoms filling second half: {second_half:.3f} eV")
print(f"Assumed independent input error: {input_error:.3f} eV")
print(f"Error of e0, formula: {formula_error[0]:.4f} eV")
print(f"Error of V1 and of V2, formula: {formula_error[1]:.4f} eV")
print(f"Sampled errors e0, V1, V2: {np.round(sampled_error, 4)} eV")
print(f"Assumed adatom charge magnitude: {charge:.2f} e")
print(f"Assumed height above image plane: {height:.3f} nm")
print(f"Image-model pair energy at 2a: {image_pair(4) * 1000:.2f} meV")
for name, value in zip(("e0", "V1", "V2"), tail):
    print(f"Long-range shift in fitted {name}: {value * 1000:.1f} meV")
print(f"Largest change, sum radius 200a to 400a: {tail_change * 1000:.1e} meV")
print(f"Residual interaction in p(2x2): {residual2 * 1000:.1f} meV per adatom")
print(f"Residual interaction in p(3x3): {residual3 * 1000:.1f} meV per adatom")
print(f"Assumed right-angle trio energy: {trio * 1000:.1f} meV")
print(f"Trio shift in fitted V1: {trio_shift * 1000:.1f} meV")
print(f"Assumed vibrational quantum: {quantum * 1000:.1f} meV, three modes")
print(f"Assumed stiffening, c(2x2) to 1x1: {stiffening * 100:.0f} percent")
print(f"Vibrational shift in V1 at 0 K: {vib_zero * 1000:.2f} meV")
print(f"Vibrational shift in V1 at {temperature:.0f} K: {vib_hot * 1000:.2f} meV")
print(f"Thermal energy kT at {temperature:.0f} K: {thermal * 1000:.1f} meV")
print("finished without a failed check")
```

It prints:

```
Lattice spacing a: 0.275 nm
Input E 1x1: -0.50 eV per adatom
  pairs per adatom, first and second: 2, 2
Input E c(2x2): -1.10 eV per adatom
  pairs per adatom, first and second: 0, 2
Input E p(2x2): -1.30 eV per adatom
  pairs per adatom, first and second: 0, 0
Magnitude of determinant: 4.0
Extracted e0: -1.300 eV = -125.4 kJ/mol
Extracted V1: 0.300 eV = 28.9 kJ/mol
Extracted V2: 0.100 eV = 9.6 kJ/mol
Predicted E p(2x1): -1.000 eV per adatom
Half-filled 4x4 cells searched: 12870
Lowest energy: -1.100 eV per adatom
Number of lowest arrangements (both c(2x2)): 2
Next energy level: -1.0500 eV per adatom
Mean energy of atoms filling second half: 0.100 eV
Assumed independent input error: 0.020 eV
Error of e0, formula: 0.0200 eV
Error of V1 and of V2, formula: 0.0141 eV
Sampled errors e0, V1, V2: [0.02   0.0141 0.0141] eV
Assumed adatom charge magnitude: 0.50 e
Assumed height above image plane: 0.050 nm
Image-model pair energy at 2a: 10.56 meV
Long-range shift in fitted e0: 48.2 meV
Long-range shift in fitted V1: 39.4 meV
Long-range shift in fitted V2: 14.0 meV
Largest change, sum radius 200a to 400a: 1.3e-04 meV
Residual interaction in p(2x2): 48.2 meV per adatom
Residual interaction in p(3x3): 14.4 meV per adatom
Assumed right-angle trio energy: 20.0 meV
Trio shift in fitted V1: 40.0 meV
Assumed vibrational quantum: 50.0 meV, three modes
Assumed stiffening, c(2x2) to 1x1: 10 percent
Vibrational shift in V1 at 0 K: 3.75 meV
Vibrational shift in V1 at 500 K: 6.90 meV
Thermal energy kT at 500 K: 43.1 meV
finished without a failed check
```
